# Plasmon Mode Normalization and the Quasistatic Quality Factor at Fixed Frequency: verification in Python

```python
"""
Result under test: for a quasistatic mode of a bounded, weakly absorbing metal
of any shape with a smooth surface, in a lossless, non-dispersive dielectric that
is uniform next to each connected part of that surface,
Q = w * (d eps'/dw) / (2 eps''), and the quantized mode field f obeys (d eps'/dw) * integral_metal |f|^2 dV = 4 pi.
Symbols: w angular frequency (hartree), eps = eps' + i eps'' metal permittivity,
time factor exp(-i w t), complex mode frequency w_r - i Gamma/2, Q = w_r/Gamma.
Gaussian fields in Hartree atomic units. Dimer geometry uses sphere radius = 1
and is scaled to RADIUS at the end. Dimer modes are axial, with potential odd
under reflection in the mid-plane of the gap.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar, newton
from scipy.special import binom

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
C_LIGHT = 1.0 / const.fine_structure

# model metal: free electrons plus one interband oscillator
W_PLASMA, G_DRUDE = 0.30, 0.002
W_STRENGTH, W_BAND, G_BAND = 0.20, 0.20, 0.006
RADIUS, GAP = 100.0, 20.0
CORE_EPS = 2.0


def eps(w, loss=1.0):
    free = -W_PLASMA**2 / (w * w + 1j * loss * G_DRUDE * w)
    band = W_STRENGTH**2 / (W_BAND**2 - w * w - 1j * loss * G_BAND * w)
    return 1.0 + free + band


def slope(w, loss=1.0, h=1e-6):
    return (eps(w + h, loss).real - eps(w - h, loss).real) / (2 * h)


def q_formula(w):
    return w * slope(w) / (2 * eps(w).imag)


# ---------- sphere dimer by coupled multipoles ----------
DIST = 2.0 + GAP / RADIUS


def dimer_matrices(lmax):
    l = np.arange(1, lmax + 1)
    n, m = np.meshgrid(l, l, indexing="ij")
    coupling = np.sqrt(n * m) * binom(n + m, n) * DIST ** (-(n + m + 1.0))
    return l, np.diag(l.astype(float)) - coupling, coupling


LMAX = 40
ORDER, STIFF, COUPLING = dimer_matrices(LMAX)


def dimer_mode(lmax):
    l, stiff, _ = dimer_matrices(lmax)
    u, vec = eigh(stiff, np.diag(2.0 * l + 1))
    return 1 - 1 / u[0], vec[:, 0]


def driven_dimer(e, source):
    """Multipole amplitudes for external potential sum source_l r^l P_l."""
    lhs = np.diag(2.0 * ORDER + 1) + (e - 1) * STIFF
    return np.linalg.solve(lhs, -(e - 1) * np.sqrt(ORDER) * source)


def one_sphere_field(amp, rho, z):
    r = np.hypot(rho, z)
    u, s = z / r, rho / r
    p_old, p = np.ones_like(r), u
    d_old, d = np.zeros_like(r), np.ones_like(r)
    e_r, e_t = 0.0, 0.0
    for l in range(1, LMAX + 1):
        b = amp[l - 1] * np.sqrt(l) / r ** (l + 2)
        e_r = e_r + b * (l + 1) * p
        e_t = e_t + b * s * d
        p_new = ((2 * l + 1) * u * p - l * p_old) / (l + 1)
        d_new = d_old + (2 * l + 1) * p
        p_old, p, d_old, d = p, p_new, d, d_new
    return e_r * s + e_t * u, e_r * u - e_t * s


def outer_field(amp, rho, z):
    a_rho, a_z = one_sphere_field(amp, rho, z)
    b_rho, b_z = one_sphere_field(amp, rho, DIST - z)
    return a_rho - b_rho, a_z + b_z


eps_mode, amp = dimer_mode(LMAX)
assert abs(eps_mode - dimer_mode(25)[0]) < 1e-6
w0 = brentq(lambda w: eps(w, 0).real - eps_mode, 0.03, 0.199, xtol=1e-15)

# metal integral: interior potential sum A_l r^l P_l, orthogonal multipoles
inner = np.sqrt(ORDER) * amp - (COUPLING @ amp) / np.sqrt(ORDER)
int_metal = 2 * np.sum(4 * np.pi * ORDER / (2 * ORDER + 1) * inner**2)
# outside integral: quadrature of |E|^2 over the half-space, with r = 1/s
x, wt = np.polynomial.legendre.leggauss(90)
int_out = 0.0
for lo, hi in ((-1.0, 0.0), (0.0, 1.0)):
    for xi, wi in zip(x, wt):
        u = lo + (hi - lo) * (xi + 1) / 2
        s_min = max(0.0, 2 * u / DIST)
        s = s_min + (1 - s_min) * (x + 1) / 2
        f_rho, f_z = outer_field(amp, np.sqrt(1 - u * u) / s, u / s)
        radial = np.sum(wt * (f_rho**2 + f_z**2) / s**4) * (1 - s_min) / 2
        int_out += 2 * 2 * np.pi * wi * (hi - lo) / 2 * radial
balance = eps_mode * int_metal + int_out
assert abs(balance) < 1e-5 * int_out

# ---------- stored energy from slow switch-on of a lossless metal ----------
RAMP = 4000.0


def drive(t):
    env = np.where(t < RAMP, np.sin(np.pi * t / (2 * RAMP)) ** 2, 1.0)
    return env * np.cos(w0 * t)


def motion(t, y):
    field = float(drive(t))
    return [y[1], W_PLASMA**2 * field / (4 * np.pi), y[3],
            W_STRENGTH**2 * field / (4 * np.pi) - W_BAND**2 * y[2],
            field * (y[1] + y[3])]


period = 2 * np.pi / w0
times = RAMP + period * (1 + np.arange(64) / 64)
sol = solve_ivp(motion, (0, RAMP + 2 * period), np.zeros(5), method="DOP853",
                t_eval=times, rtol=1e-9, atol=1e-12, max_step=5.0)
energy_time = 16 * np.pi * np.mean(drive(times)**2 / (8 * np.pi) + sol.y[4])
energy_formula = eps_mode + w0 * slope(w0, 0)
assert abs(energy_time / energy_formula - 1) < 2e-3

# ---------- normalized mode against residues of the driven response ----------
scale = np.sqrt(4 * np.pi / (slope(w0, 0) * int_metal))
mode_energy = scale**2 * (energy_formula * int_metal + int_out) / (4 * np.pi)
assert abs(mode_energy / w0 - 1) < 1e-5
mid = (np.array([0.0]), np.array([DIST / 2]))
f_mid = abs(scale * outer_field(amp, *mid)[1][0])
dip = abs(scale * 2 * amp[0])

uniform = np.zeros(LMAX)
uniform[0] = -1.0
point_dipole = -(ORDER + 1) / (DIST / 2) ** (ORDER + 2.0)


def dimer_alpha(e):
    return 2 * driven_dimer(e, uniform)[0]


def self_field(e):
    return outer_field(driven_dimer(e, point_dipole), *mid)[1][0]


def residue(response, step=1e-5):
    low = response(eps(w0 - step, 0).real)
    high = response(eps(w0 + step, 0).real)
    return step * (low - high) / 2


dip2_res, f2_res = residue(dimer_alpha), residue(self_field)
assert abs(dip2_res / dip**2 - 1) < 1e-4
assert abs(f2_res / f_mid**2 - 1) < 1e-4


# ---------- other shapes tuned to the same permittivity eigenvalue ----------
def depolarization(aspect):
    g = lambda s: 1 / ((s + aspect**2) ** 1.5 * (s + 1))
    return aspect / 2 * quad(g, 0, np.inf, epsabs=1e-13, epsrel=1e-11)[0]


aspect = brentq(lambda a: depolarization(a) - 1 / (1 - eps_mode), 1.0, 20.0,
                xtol=1e-12)
L_AXIS = depolarization(aspect)


def spheroid_alpha(e):
    return (e - 1) / (1 + L_AXIS * (e - 1))


def shell_denominator(e, fill):
    return ((e + 2) * (CORE_EPS + 2 * e)
            + fill * (2 * e - 2) * (CORE_EPS - e))


fill = brentq(lambda v: shell_denominator(eps_mode, v), 0.0, 1.0, xtol=1e-15)


def shell_alpha(e):
    top = (e - 1) * (CORE_EPS + 2 * e) + fill * (CORE_EPS - e) * (1 + 2 * e)
    return top / shell_denominator(e, fill)


def sphere_alpha(e):
    return (e - 1) / (e + 2)


def pole(alpha, guess):
    return newton(lambda w: 1 / alpha(eps(w)), guess * (1 - 0.01j),
                  x1=guess * (1 - 0.012j), tol=1e-12, maxiter=100)


def quality(w):
    return w.real / (-2 * w.imag)


def width_quality(alpha, w_pole):
    gamma = -2 * w_pole.imag
    power = lambda w: w * alpha(eps(w)).imag
    top = minimize_scalar(lambda w: -power(w), method="bounded",
                          bounds=(w_pole.real - gamma, w_pole.real + gamma),
                          options={"xatol": 1e-10}).x
    half = lambda w: power(w) - power(top) / 2
    left = brentq(half, top - 2 * gamma, top)
    right = brentq(half, top, top + 2 * gamma)
    return top / (right - left)


shapes = {"dimer": dimer_alpha, "spheroid": spheroid_alpha,
          "shell": shell_alpha}
poles = {name: pole(a, w0) for name, a in shapes.items()}
widths = {name: width_quality(a, poles[name]) for name, a in shapes.items()}
w_res = poles["dimer"].real
for name in shapes:
    assert abs(poles[name] - poles["dimer"]) < 1e-7
    assert abs(eps(poles[name]).imag) < 1e-5
    assert abs(quality(poles[name]) / q_formula(w_res) - 1) < 5e-3
    assert abs(widths[name] / q_formula(w_res) - 1) < 0.03

w0_sphere = brentq(lambda w: eps(w, 0).real + 2, 0.03, 0.199)
p_sphere = pole(sphere_alpha, w0_sphere)
assert abs(quality(p_sphere) / q_formula(p_sphere.real) - 1) < 5e-3
assert abs(quality(p_sphere) / quality(poles["dimer"]) - 1) > 0.05

# ---------- retarded counterexample: planar surface plasmon, real k ----------
e_real, e_imag = eps(w_res).real, eps(w_res).imag
k = w_res / C_LIGHT * np.sqrt(e_real / (1 + e_real))
w_flat = newton(lambda w: (k * C_LIGHT)**2 * (1 + eps(w)) / w_res**2
                - w * w * eps(w) / w_res**2, w_res * (1 - 0.005j),
                x1=w_res * (1 - 0.006j), tol=1e-12, maxiter=100)
kap_out = np.sqrt(k**2 - (w_res / C_LIGHT)**2)
kap_in = np.sqrt(k**2 - e_real * (w_res / C_LIGHT)**2)
unit = (C_LIGHT / w_res)**2
e2_in = unit * (k**2 + kap_in**2) / e_real**2 / (2 * kap_in)
e2_out = unit * (k**2 + kap_out**2) / (2 * kap_out)
b2_all = 1 / (2 * kap_in) + 1 / (2 * kap_out)
assert abs((e_real * e2_in + e2_out) / b2_all - 1) < 1e-9
q_flat = q_formula(w_res) + b2_all / (e_imag * e2_in)
assert abs(quality(w_flat) / q_flat - 1) < 0.02
assert quality(w_flat) > 1.1 * q_formula(w_res)

# ---------- physical scale of the dimer ----------
f_phys = f_mid / RADIUS**1.5
dip_phys = dip * RADIUS**1.5
gamma_abs = -2 * poles["dimer"].imag
gamma_rad = 4 * w0**3 * dip_phys**2 / (3 * C_LIGHT**3)


def show(label, value, digits=6, unit_name=""):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("Drude plasma frequency", W_PLASMA, 4, "hartree")
show("Drude damping", G_DRUDE, 4, "hartree")
show("interband strength frequency", W_STRENGTH, 4, "hartree")
show("interband frequency", W_BAND, 4, "hartree")
show("interband damping", G_BAND, 4, "hartree")
show("sphere radius in dimer", RADIUS, 4, "bohr")
show("gap", GAP, 4, "bohr")
show("gap converted", GAP * BOHR_NM, 4, "nm")
show("dimer permittivity eigenvalue", eps_mode)
show("lossless dimer frequency", w0, 6, "hartree")
show("lossless d eps/dw at that frequency", slope(w0, 0), 6, "1/hartree")
show("lossless d(w eps)/dw, formula", energy_formula)
show("same from time-domain switch-on", energy_time)
show("outside/metal ratio of integral |E|^2", int_out / int_metal, 8)
show("share of integral |E|^2 in metal", int_metal / (int_metal + int_out))
show("normalized mode energy / w", mode_energy / w0, 8)
show("mode dipole d", dip_phys, 6, "e bohr")
show("d from polarizability residue", np.sqrt(dip2_res) * RADIUS**1.5, 6,
     "e bohr")
show("mode field f at gap centre", f_phys, 6, "a.u. of field")
show("f from self-field residue", np.sqrt(f2_res) / RADIUS**1.5, 6,
     "a.u. of field")
show("coupling g for dipole 1 e bohr", f_phys, 5, "hartree")
show("coupling g converted", f_phys * HARTREE_EV * 1e3, 5, "meV")
show("spheroid aspect ratio", aspect)
show("shell core permittivity", CORE_EPS, 3)
show("shell inner/outer radius", fill ** (1 / 3))
show("damped resonance frequency", w_res, 6, "hartree")
show("resonance converted", w_res * HARTREE_EV, 5, "eV")
show("eps' at resonance", e_real)
show("eps'' at resonance", e_imag)
show("d eps'/dw at resonance", slope(w_res), 6, "1/hartree")
show("Q from material formula", q_formula(w_res))
for name in shapes:
    show(f"Q from complex pole, {name}", quality(poles[name]), 8)
for name in shapes:
    show(f"Q from absorption width, {name}", widths[name], 5)
show("single sphere frequency", p_sphere.real, 6, "hartree")
show("single sphere Q from pole", quality(p_sphere))
show("single sphere Q from formula", q_formula(p_sphere.real))
show("dimer absorption rate Gamma", gamma_abs, 5, "hartree")
show("dimer radiative rate estimate", gamma_rad, 4, "hartree")
show("radiative/absorption rate", gamma_rad / gamma_abs, 4)
show("flat surface plasmon frequency", w_flat.real, 6, "hartree")
show("flat surface plasmon Q from pole", quality(w_flat), 5)
show("flat surface plasmon Q with magnetic term", q_flat, 5)
print("tests ok")
```

Printed output:

```
Drude plasma frequency: 0.3 hartree
Drude damping: 0.002 hartree
interband strength frequency: 0.2 hartree
interband frequency: 0.2 hartree
interband damping: 0.006 hartree
sphere radius in dimer: 100 bohr
gap: 20 bohr
gap converted: 1.058 nm
dimer permittivity eigenvalue: -3.41407
lossless dimer frequency: 0.122351 hartree
lossless d eps/dw at that frequency: 113.9 1/hartree
lossless d(w eps)/dw, formula: 10.5217
same from time-domain switch-on: 10.5217
outside/metal ratio of integral |E|^2: 3.414073
share of integral |E|^2 in metal: 0.226548
normalized mode energy / w: 1
mode dipole d: 269.04 e bohr
d from polarizability residue: 269.04 e bohr
mode field f at gap centre: 0.00176931 a.u. of field
f from self-field residue: 0.00176931 a.u. of field
coupling g for dipole 1 e bohr: 0.0017693 hartree
coupling g converted: 48.145 meV
spheroid aspect ratio: 1.54384
shell core permittivity: 2
shell inner/outer radius: 0.522741
damped resonance frequency: 0.122347 hartree
resonance converted: 3.3292 eV
eps' at resonance: -3.41426
eps'' at resonance: 0.145084
d eps'/dw at resonance: 113.792 1/hartree
Q from material formula: 47.9797
Q from complex pole, dimer: 48.003218
Q from complex pole, spheroid: 48.003218
Q from complex pole, shell: 48.003218
Q from absorption width, dimer: 47.863
Q from absorption width, spheroid: 47.977
Q from absorption width, shell: 47.966
single sphere frequency: 0.136057 hartree
single sphere Q from pole: 45.4676
single sphere Q from formula: 45.4273
dimer absorption rate Gamma: 0.0025487 hartree
dimer radiative rate estimate: 6.869e-05 hartree
radiative/absorption rate: 0.02695
flat surface plasmon frequency: 0.122356 hartree
flat surface plasmon Q from pole: 104.83
flat surface plasmon Q with magnetic term: 104.79
tests ok
```
